## Appendix: Curvature of the Arrhenius plot from parallel monovacancy and divacancy diffusion

### 1. Premises and conventions

A tracer atom diffuses in the grain interior of a face-centred cubic wiring metal with cubic lattice constant $a$ and jump distance $d=a/\sqrt2$. The tracer is an isotope of the host. Write $\beta=1/(k_BT)$. Logarithms of dimensional quantities refer to a fixed unit. The premises are these.

1. Vacancies are in thermal equilibrium with their sources and are dilute. They occur as monovacancies (index 1) and nearest-neighbour divacancies (index 2).
2. The tracer moves in encounters, each with one defect. Displacements in different encounters are statistically independent and have zero mean.
3. A divacancy moves by jumps that keep its two vacancies nearest neighbours.
4. Every defect Gibbs energy has the form $G_x=H_x-TS_x$ with $H_x=H_x^0+PV_x$, where $H_x^0$, $S_x$ and $V_x$ are constants. The subscripts are $F$ for formation of a monovacancy, $B$ for binding of two monovacancies, and $M1$, $M2$ for migration of the two defects.
5. The binding energy $G_B$ is counted as the Gibbs energy released when two separate monovacancies form a divacancy. A positive $H_B$ therefore lowers the formation enthalpy of the pair.
6. The jump rate of an atom into a neighbouring vacancy is $w_i=\nu_i\exp(-\beta G_{Mi})$. The attempt frequencies $\nu_i$, the length $a$ and the correlation factors $f_i$ do not depend on $T$ or $P$.
7. The tracer mass enters through the tracer's own jump rate alone. The probability of finding a defect beside the tracer equals that beside any host atom.

### 2. Equilibrium concentrations

Let the crystal have $N$ sites, $n_1$ monovacancies and $n_2$ divacancies. A monovacancy can occupy $N$ sites. A divacancy can occupy $12N/2=6N$ nearest-neighbour bonds, because each site has 12 neighbours and each bond joins two sites. In the dilute limit, where the exclusion of occupied sites drops out, the number of arrangements is

$$W=\frac{N^{n_1}}{n_1!}\,\frac{(6N)^{n_2}}{n_2!}.\tag{1}$$

The Gibbs energy relative to the perfect crystal is

$$\mathcal G=n_1G_F+n_2(2G_F-G_B)-k_BT\ln W.\tag{2}$$

Stirling's formula, $\ln n!\simeq n\ln n-n$ for large $n$, gives $\partial\ln W/\partial n_1=\ln(N/n_1)$ and $\partial\ln W/\partial n_2=\ln(6N/n_2)$. Since the sources can create and absorb vacancies, both numbers are free, and $\mathcal G$ is stationary in each of them. The defect fractions per site, $c_i=n_i/N$, are therefore

$$c_1=e^{-\beta G_F},\qquad c_2=6\,e^{-\beta(2G_F-G_B)}.\tag{3}$$

The second derivatives of $\mathcal G$ are $k_BT/n_1$ and $k_BT/n_2$, with no cross term, so the stationary point is a minimum.

### 3. Two additive diffusion coefficients

Let $\mathbf R=\sum_j\mathbf r_j$ be the tracer displacement in a long time $t$, with one term for each encounter. By premise 2 the cross terms $\langle\mathbf r_j\cdot\mathbf r_k\rangle$ with $j\ne k$ vanish. The mean square is then a sum over encounters, and this sum splits by defect type. With $D=\langle R^2\rangle/(6t)$ it follows that

$$D=D_1+D_2,\qquad D_i=\tfrac16\,\Gamma_i d^2f_i.\tag{4}$$

Here $\Gamma_i$ is the mean rate of tracer jumps by mechanism $i$. The correlation factor $f_i$ is the ratio of the mean square displacement from that mechanism to the value $\Gamma_i t\,d^2$ for uncorrelated jumps.

**Monovacancies.** Each monovacancy has 12 neighbouring atoms, each of which jumps into it at the rate $w_1$. Shared among the atoms, whose number tends to $N$ in the dilute limit, this gives $\Gamma_1=12c_1w_1$. With $d^2=a^2/2$,

$$D_1=a^2f_1c_1w_1=a^2f_1\nu_1e^{-\beta(G_F+G_{M1})}.\tag{5}$$

**Divacancies.** Place the two vacancies at $(0,0,0)$ and $(1,1,0)$ in units of $a/2$. Their common nearest neighbours are $(1,0,\pm1)$ and $(0,1,\pm1)$, four atoms in all. If one of these atoms jumps into either vacancy, the site it leaves is a neighbour of the other vacancy, so the pair stays together. An atom that neighbours one vacancy alone would break the pair by its jump and is excluded by premise 3. There are thus $4\times2=8$ permitted jumps per divacancy, and $\Gamma_2=8c_2w_2$. Hence

$$D_2=\tfrac23a^2f_2c_2w_2=4a^2f_2\nu_2e^{-\beta(2G_F-G_B+G_{M2})}.\tag{6}$$

Separating enthalpies from entropies brings both coefficients to the form

$$D_i=D_i^0\,e^{-\beta Q_i},\tag{7}$$

with the activation enthalpies

$$Q_1=H_F+H_{M1},\qquad Q_2=2H_F-H_B+H_{M2},\tag{8}$$

and the prefactors

$$D_1^0=a^2f_1\nu_1e^{(S_F+S_{M1})/k_B},\qquad D_2^0=4a^2f_2\nu_2e^{(2S_F-S_B+S_{M2})/k_B}.\tag{9}$$

By premise 4, $Q_i$ depends on pressure as $Q_i=Q_i^0+PV_i$, where

$$V_1=V_F+V_{M1},\qquad V_2=2V_F-V_B+V_{M2}.\tag{10}$$

At fixed pressure each $Q_i$ is independent of temperature.

### 4. Apparent activation enthalpy and volume

Define the weights $p_i=D_i/D$. They are positive and satisfy $p_1+p_2=1$. For any parameter $x$ on which the coefficients depend,

$$\frac{\partial\ln D}{\partial x}=\frac1D\sum_i\frac{\partial D_i}{\partial x}=\sum_i\frac{D_i}{D}\,\frac{\partial\ln D_i}{\partial x}=\sum_ip_i\frac{\partial\ln D_i}{\partial x}.\tag{11}$$

The apparent activation enthalpy and activation volume are defined by

$$Q=-\left(\frac{\partial\ln D}{\partial\beta}\right)_P,\qquad \Delta V=-k_BT\left(\frac{\partial\ln D}{\partial P}\right)_T.\tag{12}$$

From (7), $-(\partial\ln D_i/\partial\beta)_P=Q_i$. Since $\partial Q_i/\partial P=V_i$ and the prefactors do not depend on pressure, $-k_BT(\partial\ln D_i/\partial P)_T=V_i$. Equation (11) then gives

$$Q=p_1Q_1+p_2Q_2,\qquad \Delta V=p_1V_1+p_2V_2.\tag{13}$$

### 5. Apparent mass effect

Let $m$ be the tracer mass. Define the mass-effect parameter of the total coefficient, and likewise that of each mechanism, by

$$E=-2\,\frac{\partial\ln D}{\partial\ln m},\qquad E_i=-2\,\frac{\partial\ln D_i}{\partial\ln m}.\tag{14}$$

Equation (11) with $x=\ln m$ gives at once

$$E=p_1E_1+p_2E_2.\tag{15}$$

To express $E_i$ by jump properties, take as a further premise that $f_i=u_i/(w_i+u_i)$, where $w_i$ is the tracer's jump rate and $u_i$ is an effective rate made up of host jumps. The rate $u_i$ does not depend on $m$. Through (4), the mass enters $D_i$ by the product $w_if_i=w_iu_i/(w_i+u_i)$, for which

$$\frac{\partial\ln(w_if_i)}{\partial\ln w_i}=1-\frac{w_i}{w_i+u_i}=f_i.\tag{16}$$

With $\Delta K_i=-2\,\partial\ln w_i/\partial\ln m$ this yields

$$E_i=f_i\,\Delta K_i.\tag{17}$$

The quantity $\Delta K_i$ is taken to be independent of temperature, so that $E_i$ is also constant.

The same mixing rule holds for a finite mass difference. For a light isotope $l$ and a heavy isotope $h$, define

$$E^{lh}=\frac{D^l/D^h-1}{\sqrt{m_h/m_l}-1},\tag{18}$$

and define $E_i^{lh}$ by the same formula with $D_i$ in place of $D$. Writing $D^l-D^h$ as a sum over mechanisms and dividing by $D^h$ gives

$$\frac{D^l}{D^h}-1=\sum_i\frac{D_i^h}{D^h}\left(\frac{D_i^l}{D_i^h}-1\right),\qquad E^{lh}=\sum_ip_i^hE_i^{lh}.\tag{19}$$

The weights here are those of the heavy isotope. For $m_h=m_l(1+\epsilon)$ with $\epsilon\to0$, the numerator of (18) tends to $-\epsilon\,\partial\ln D/\partial\ln m$ and the denominator to $\epsilon/2$, so (18) passes into (14).

### 6. Curvature of the Arrhenius plot

Pressure is now fixed. Since $\ln p_i=\ln D_i-\ln D$, the weights change with $\beta$ as

$$\frac{dp_i}{d\beta}=p_i\,(Q-Q_i).\tag{20}$$

Differentiating $Q=\sum_ip_iQ_i$ with constant $Q_i$ gives

$$\frac{dQ}{d\beta}=\sum_ip_iQ_i(Q-Q_i)=Q^2-\sum_ip_iQ_i^2.\tag{21}$$

The right-hand side is minus the variance of the activation enthalpy over the weights. For two mechanisms, $Q_1-Q=-p_2(Q_2-Q_1)$ and $Q_2-Q=p_1(Q_2-Q_1)$. The variance is therefore

$$\sum_ip_i(Q_i-Q)^2=(p_1p_2^2+p_2p_1^2)(Q_2-Q_1)^2=p_1p_2(Q_2-Q_1)^2,\tag{22}$$

where the last step uses $p_1+p_2=1$. Because $d^2\ln D/d\beta^2=-dQ/d\beta$, the result is

$$\boxed{\frac{d^2\ln D}{d(1/k_BT)^2}=p_1p_2\,(Q_2-Q_1)^2\ge0}\tag{23}$$

with, from (8),

$$Q_2-Q_1=H_F-H_B+H_{M2}-H_{M1}.\tag{24}$$

Both weights are positive, so the curvature vanishes if and only if $Q_1=Q_2$. Since $p_1p_2=\tfrac14-(p_2-\tfrac12)^2$, it cannot exceed $(Q_2-Q_1)^2/4$, the value reached at equal weights.

In terms of temperature, $d\beta/dT=-1/(k_BT^2)$ turns (23) into

$$\frac{dQ}{dT}=\frac{p_1p_2(Q_2-Q_1)^2}{k_BT^2}\ge0.\tag{25}$$

The apparent activation enthalpy thus rises with temperature whenever $Q_1\ne Q_2$, whichever of the two is larger.

### 7. Extrapolation along a tangent

Let $\beta_0$ be a reference point with weights $p_i(\beta_0)$ and apparent enthalpy $Q(\beta_0)$. From (7),

$$\frac{D(\beta)}{D(\beta_0)}=\sum_ip_i(\beta_0)\,e^{-(\beta-\beta_0)Q_i}.\tag{26}$$

The exponential function is convex, so Jensen's inequality gives

$$\frac{D(\beta)}{D(\beta_0)}\ge e^{-(\beta-\beta_0)Q(\beta_0)}.\tag{27}$$

The right-hand side is the straight tangent to the Arrhenius plot at $\beta_0$. Extrapolation along this tangent underestimates $D$ on both sides of $\beta_0$ if $Q_1\ne Q_2$.

### 8. Joint variation of the three apparent values

With constant $V_i$ and $E_i$, equation (20) also gives

$$\frac{d\,\Delta V}{d\beta}=-p_1p_2(Q_2-Q_1)(V_2-V_1),\qquad\frac{dE}{d\beta}=-p_1p_2(Q_2-Q_1)(E_2-E_1).\tag{28}$$

To see this for the volume, insert (20) into $\sum_iV_i\,dp_i/d\beta$ and use $Q-Q_1=p_2(Q_2-Q_1)$ and $Q-Q_2=-p_1(Q_2-Q_1)$. The mass effect follows in the same way. If $Q_2>Q_1$, $V_2>V_1$ and $E_2<E_1$, then on heating $Q$ and $\Delta V$ rise while $E$ falls.

Eliminating $p_1=1-p_2$ from (13) and (15) ties the three quantities to one weight:

$$\frac{Q-Q_1}{Q_2-Q_1}=\frac{\Delta V-V_1}{V_2-V_1}=\frac{E-E_1}{E_2-E_1}=p_2,\tag{29}$$

provided that none of the denominators vanishes. Joint data on the three effects, taken at the same temperature and pressure, must satisfy these equalities under the stated premises.

### 9. Numerical illustration: a model wiring metal

Consider a model face-centred cubic wiring metal at $P=0$. All its parameters are assumed:

- lattice constant $a=$ 0.4 nm and attempt frequencies $\nu_1=\nu_2=$ 10¹³ s$^{-1}$;
- enthalpies $H_F=$ 0.7 eV, $H_B=$ 0.25 eV, $H_{M1}=$ 0.6 eV and $H_{M2}=$ 0.5 eV;
- entropies, in units of $k_B$, $S_F=$ 2, $S_B=$ −0.5, $S_{M1}=$ 1 and $S_{M2}=$ 1;
- volumes, in units of the atomic volume $\Omega=a^3/4$, $V_F=$ 0.6, $V_B=$ 0.1, $V_{M1}=$ 0.15 and $V_{M2}=$ 0.1;
- correlation factors $f_1=$ 0.78 and $f_2=$ 0.46, and $\Delta K_1=\Delta K_2=$ 0.9.

Equations (8), (10) and (17) give the values for the separate mechanisms:

| Mechanism | $Q_i$ (eV) | $V_i/\Omega$ | $E_i$ |
|---|---|---|---|
| Monovacancy | 1.30 | 0.750 | 0.702 |
| Divacancy | 1.65 | 1.20 | 0.414 |

The prefactors from (9) are $D_1^0=$ 2.51 × 10⁻⁵ m$^2$ s$^{-1}$ and $D_2^0=$ 7.20 × 10⁻⁴ m$^2$ s$^{-1}$. With them, (7), (13), (15) and (23) give the apparent values at three temperatures:

| Quantity | 500 K | 700 K | 900 K |
|---|---|---|---|
| $D$ (m$^2$ s$^{-1}$) | 1.99 × 10⁻¹⁸ | 1.19 × 10⁻¹⁴ | 1.73 × 10⁻¹² |
| $p_2$ | 0.00845 | 0.0799 | 0.240 |
| $Q$ (eV) | 1.303 | 1.328 | 1.384 |
| $\Delta V/\Omega$ | 0.754 | 0.786 | 0.858 |
| $E$ | 0.700 | 0.679 | 0.633 |
| $d^2\ln D/d\beta^2$ (eV$^2$) | 0.00103 | 0.00900 | 0.0223 |

At 900 K the defect fractions from (3) are $c_1=$ 8.89 × 10⁻⁴ and $c_2=$ 1.96 × 10⁻⁴, both below 1/100. As the temperature rises through the table, $Q$ and $\Delta V$ increase and $E$ decreases, as (28) requires for this order of the parameters.

The tangent drawn at 700 K and extended to 900 K gives $D=$ 1.59 × 10⁻¹² m$^2$ s$^{-1}$. The model's diffusion coefficient at 900 K is larger by the factor 1.092, in accordance with (27).